# Layer-Count Fluctuations in Nanowires Fed by a Depleting Droplet: test program

```python
"""Layer-count statistics of a nanowire fed by a small droplet.

Result under test: y is the droplet's group-V content, measured in layers from
the content at which nucleation and refill rates agree. Time is in refill
periods. y rises at unit speed; layers nucleate at rate exp(beta*y), and each
lowers y by one. Then the layer count N(t), started at a random moment of the
steady state, has Var N(t) < t, the correlation
just after an event is beta/(exp(beta)-1), and the late-time variance averaged
over one period is 2*Var(y), with Var(y) given by a closed series.
"""
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(12345)
CELLS = 40                  # lattice cells per layer of content
LOW, HIGH = -9, 6           # range of y on the lattice


def formula_variance(beta):
    x = 4 * np.pi**2 * np.arange(1, 60) / beta
    return 1 / 24 + (1 + 2 * np.sum(x * np.exp(-x) / (-np.expm1(-x)))) / (2 * beta)


def formula_mean(beta):
    k = np.arange(1, 400)
    tail = np.sum(np.exp(-k * beta) / (-np.expm1(-k * beta)))
    return (np.log(beta) - np.euler_gamma) / beta - 0.5 + tail


def build_chain(hazard):
    """Transition matrix over one cell of time, and its stationary weights."""
    y = np.arange(LOW * CELLS, HIGH * CELLS + 1) / CELLS
    size = len(y)

    def integrated(start):
        return (hazard(start) + 4 * hazard(start + 0.5 / CELLS)
                + hazard(start + 1 / CELLS)) / (6 * CELLS)

    first, second = integrated(y), integrated(y - 1)
    gap = first - second
    safe_gap = np.where(gap > 0, gap, 1.0)
    none = np.exp(-first)
    one = np.where(gap > 0, first * (np.exp(-second) - none) / safe_gap, 0.0)
    two = np.maximum(1 - none - one, 0)   # three events in a cell are negligible
    matrix = np.zeros((size, size))
    rows = np.arange(size)
    for events, probability in enumerate((none, one, two)):
        target = np.clip(rows + 1 - events * CELLS, 0, size - 1)
        np.add.at(matrix, (rows, target), probability)
    matrix /= matrix.sum(axis=1, keepdims=True)
    system = matrix.T - np.eye(size)
    system[-1] = 1
    right = np.zeros(size)
    right[-1] = 1
    weights = np.linalg.solve(system, right)
    weights[weights < 1e-13] = 0          # remove solver rounding in the far tails
    return y, matrix, weights / weights.sum()


def simulated_variance(beta, times, wires=150000, burn=12.0):
    """Draw every waiting time exactly and count the events in each window."""
    y = rng.uniform(-1, 0, wires)         # uniform phase of the filling cycle
    clock = np.zeros(wires)
    counts = np.zeros((len(times), wires))
    while clock.min() < burn + max(times):
        wait = np.log1p(beta * rng.exponential(size=wires) * np.exp(-beta * y)) / beta
        clock += wait
        y += wait - 1
        for row, duration in enumerate(times):
            counts[row] += (clock > burn) & (clock <= burn + duration)
    return counts.var(axis=1)


def long_time_fano(beta, loss, layer_share, cells):
    """Variance/mean growth rate with desorption; refill comes in packets 1/cells."""
    y = np.arange(-5 * cells, 4 * cells + 1) / cells
    size = len(y)
    rows = np.arange(size)
    rate = np.exp(beta * y)
    refill = np.maximum(1 + loss - loss * (1 + layer_share * y)**2, 0)
    generator = np.zeros((size, size))
    np.add.at(generator, (rows[:-1], rows[1:]), refill[:-1] * cells)
    target = np.clip(rows - cells, 0, size - 1)
    np.add.at(generator, (rows, target), rate)
    generator[rows, rows] -= generator.sum(axis=1)
    system = generator.T.copy()
    system[-1] = 1
    right = np.zeros(size)
    right[-1] = 1
    weights = np.linalg.solve(system, right)
    mean_rate = weights @ rate
    after = np.zeros(size)
    np.add.at(after, target, weights * rate)
    response = np.linalg.solve(-generator + np.outer(np.ones(size), weights),
                               rate - mean_rate)
    return 1 + 2 * (after - mean_rate * weights) @ response / mean_rate


# Illustrative GaAs nanowire inputs: nm, eV, K. The As fraction and the driving
# force are set independently here. In a real droplet the Ga-As liquidus links
# them: 1% As gives about 0.16 eV at 873 K, and 0.25 eV needs about 3.2% As.
# The liquid density is that of Ga near its melting point.
temperature, radius, angle_deg = 873.0, 20.0, 130.0
lattice_constant, liquid_density, as_fraction = 0.565, 52.0, 0.01
driving_force, edge_energy_si, layer_rate = 0.25, 0.45, 1.0
loss, diffusion = 0.3, 5e9       # desorbed/incorporated As; nm^2/s
kt = const.k * temperature / const.e
edge_energy = edge_energy_si / const.e * 1e-18
pair_area = np.sqrt(3) / 4 * lattice_constant**2
height = lattice_constant / np.sqrt(3)
layer_atoms = np.pi * radius**2 / pair_area
cosine, sine = np.cos(np.radians(angle_deg)), np.sin(np.radians(angle_deg))
volume = np.pi * radius**3 / 3 * (1 - cosine)**2 * (2 + cosine) / sine**3
liquid_atoms = volume * liquid_density
content = liquid_atoms * as_fraction
share = layer_atoms / content
edge_cost = 2 * np.sqrt(np.pi * pair_area) * height * edge_energy
critical_size = (edge_cost / (2 * driving_force))**2
barrier = edge_cost**2 / (4 * driving_force)
beta = share * (critical_size + 1 + kt / (2 * driving_force))


def full_hazard(y):
    ratio = np.maximum(1 + share * np.asarray(y, dtype=float), 1e-12)
    force = np.maximum(driving_force + kt * np.log(ratio), 1e-3)
    cost = edge_cost**2 / (4 * force)
    return ratio * np.sqrt(force / driving_force) * np.exp(-(cost - barrier) / kt)


# The critical nucleus and the logarithmic slope against direct evaluation
sizes = np.linspace(0.01, 60, 600001)
energies = -sizes * driving_force + edge_cost * np.sqrt(sizes)
assert abs(energies.max() - barrier) < 1e-7
assert abs(sizes[energies.argmax()] - critical_size) < 1e-3
slope = (np.log(full_hazard(1e-4)) - np.log(full_hazard(-1e-4))) / 2e-4
assert abs(slope - beta) < 1e-5

# Stationary formulas against the lattice process, from weak to strong feedback
for test_beta in (0.5, beta, 8.0):
    y, matrix, weights = build_chain(lambda z: np.exp(test_beta * z))
    mean = weights @ y
    variance = weights @ (y - mean)**2
    rate = np.exp(test_beta * y)
    pair = weights @ (rate * np.exp(test_beta * (y - 1)))
    after_mean = weights @ (rate * (y - 1)) / (weights @ rate)
    assert abs(weights @ rate - 1) < 5e-4
    assert abs(mean - formula_mean(test_beta)) < 5e-4
    assert abs(variance - formula_variance(test_beta)) < 5e-4
    assert abs(pair - test_beta / np.expm1(test_beta)) < 5e-4
    assert abs(after_mean - (mean - 0.5)) < 5e-4

# Shape, ordering and monotonicity behind the sub-Poissonian bound
y, matrix, weights = build_chain(lambda z: np.exp(beta * z))
mean = weights @ y
centred = y - mean
variance = weights @ centred**2
log_weights = np.log(weights[weights > 1e-8])
assert np.diff(log_weights, 2).max() < 1e-6
after = np.zeros_like(weights)
after[:-CELLS] = (weights * np.exp(beta * y))[CELLS:]
after /= after.sum()
assert np.min(np.cumsum(after) - np.cumsum(weights)) > -1e-8

expected = centred.copy()
count_variance = [0.0]
inside = (y > -6) & (y < 2)
for step in range(1, 21 * CELLS + 1):
    expected = matrix @ expected
    count_variance.append(2 * (variance - weights @ (centred * expected)))
    if step in (CELLS // 2, CELLS, 3 * CELLS):
        expected_count = step / CELLS + centred - expected
        assert np.diff(expected_count[inside]).min() > -1e-9
count_variance = np.array(count_variance)
elapsed = np.arange(len(count_variance)) / CELLS
assert np.all(count_variance[1:] < elapsed[1:])
assert np.all(count_variance <= 4 * variance + 1e-9)
late = count_variance[20 * CELLS:21 * CELLS]
assert abs(late.mean() - 2 * formula_variance(beta)) < 1e-3

# Independent event counting, and a control with no effect of depletion
times = [0.5, 1.0, 2.0, 5.0, 10.0]
lattice_values = np.array([count_variance[int(t * CELLS)] for t in times])
simulated = simulated_variance(beta, times)
control = simulated_variance(1e-6, times)
# Sampling error of a variance is below one percent for these ensembles.
assert np.allclose(simulated, lattice_values, rtol=0.025)
assert np.allclose(control, times, rtol=0.025)

# Neglected effects
_, _, full_weights = build_chain(full_hazard)
full_mean = full_weights @ y
full_variance = full_weights @ (y - full_mean)**2
full_pair = full_weights @ (full_hazard(y) * full_hazard(y - 1))
assert abs(long_time_fano(beta, 0.0, share, 40) - 1 / 40) < 1e-5
fano = 2 * long_time_fano(beta, loss, share, 80) - long_time_fano(beta, loss, share, 40)
response = np.linalg.solve(np.eye(len(y)) - matrix + np.outer(np.ones(len(y)), weights),
                           centred)
spectrum = 2 / CELLS * (weights @ (centred * response) - variance / 2)
restoring = 2 * loss * share * (1 + share * mean)
fano_estimate = restoring**2 * spectrum / (1 + restoring / beta)**2
# The estimate keeps only the leading effect of weak desorption.
assert abs(fano / fano_estimate - 1) < 0.3
arrival_fano = 4 / layer_atoms
equilibrium_y = (np.exp(-driving_force / kt) - 1) / share
unpaid = after[y < equilibrium_y].sum()
layers = 100
ideal = 2 * formula_variance(beta)
corrected = ideal + layers * (fano + arrival_fano)

print(f"Temperature: {temperature:.0f} K; kT: {kt:.5f} eV")
print(f"Wire radius: {radius:.1f} nm; contact angle: {angle_deg:.0f} deg")
print(f"Lattice constant: {lattice_constant:.3f} nm; layer height: {height:.4f} nm")
print(f"Area per GaAs pair: {pair_area:.4f} nm^2")
print(f"Liquid density: {liquid_density:.1f} atoms/nm^3; As fraction: {as_fraction:.3f}")
print(f"Droplet volume: {volume:.0f} nm^3; liquid atoms: {liquid_atoms:.4e}")
print(f"As atoms per layer M: {layer_atoms:.0f}")
print(f"Reference As content n0: {content:.0f} atoms = {1/share:.3f} layers")
print(f"Refill rate: {layer_rate:.2f} layers/s")
print(f"Driving force: {driving_force:.3f} eV; edge energy: {edge_energy_si:.3f} J/m^2")
print(f"Edge-cost coefficient b: {edge_cost:.4f} eV")
print(f"Critical nucleus: {critical_size:.3f} pairs; barrier: {barrier:.4f} eV")
print(f"Feedback beta: {beta:.4f} per layer")
print(f"Rate factor exp(-beta) after one event: {np.exp(-beta):.4f}")
print(f"Pair correlation g2(0+): {beta/np.expm1(beta):.4f}")
print(f"Mean y: {formula_mean(beta):.4f} layers")
print(f"Variance of y: {formula_variance(beta):.5f} layers^2")
print(f"Period-averaged late count variance: {ideal:.5f} layers^2")
print(f"Simple form 1/beta+1/12: {1/beta+1/12:.5f} layers^2")
print(f"Late ripple range: {late.min():.5f} to {late.max():.5f} layers^2")
for t, exact, sample, poisson in zip(times, lattice_values, simulated, control):
    print(f"t={t:.1f} periods: Var N={exact:.4f}, simulated={sample:.4f}, "
          f"control={poisson:.3f} layers^2")
print(f"Ideal length scatter, 100 layers: {np.sqrt(ideal)*height:.3f} nm")
print(f"Poisson length scatter, 100 layers: {np.sqrt(layers)*height:.3f} nm")
print(f"Full nucleation law: rate factor for n0 to n0-M: {full_hazard(-1.0):.4f}")
print(f"Full nucleation law: g2(0+): {full_pair:.4f}")
print(f"Full nucleation law: late count variance: {2*full_variance:.4f} layers^2")
print(f"Assumed desorbed/incorporated As at n0: {loss:.2f}")
print(f"Long-time Fano factor from desorption: {fano:.5f}")
print(f"Weak-desorption estimate of that factor: {fano_estimate:.5f}")
print(f"Fano factor from As4 arrival noise: {arrival_fano:.6f}")
print(f"Simple sum of ideal, desorption and arrival variances at 100 layers, ignoring their interplay: {corrected:.3f} layers^2")
print(f"Length scatter from that simple sum: {np.sqrt(corrected)*height:.3f} nm")
print(f"Assumed liquid diffusion coefficient: {diffusion:.1e} nm^2/s")
print(f"Diffusion time across radius: {radius**2/diffusion:.2e} s")
print(f"Ga used per layer / liquid atoms: {layer_atoms/liquid_atoms:.5f}")
print(f"Exponential-law overestimate of the chance that a full layer cannot be paid for: {unpaid:.2e}")
print("success")
```

It prints:

```
Temperature: 873 K; kT: 0.07523 eV
Wire radius: 20.0 nm; contact angle: 130 deg
Lattice constant: 0.565 nm; layer height: 0.3262 nm
Area per GaAs pair: 0.1382 nm^2
Liquid density: 52.0 atoms/nm^3; As fraction: 0.010
Droplet volume: 68260 nm^3; liquid atoms: 3.5495e+06
As atoms per layer M: 9091
Reference As content n0: 35495 atoms = 3.904 layers
Refill rate: 1.00 layers/s
Driving force: 0.250 eV; edge energy: 0.450 J/m^2
Edge-cost coefficient b: 1.2075 eV
Critical nucleus: 5.832 pairs; barrier: 1.4581 eV
Feedback beta: 1.7884 per layer
Rate factor exp(-beta) after one event: 0.1672
Pair correlation g2(0+): 0.3591
Mean y: -0.2625 layers
Variance of y: 0.32124 layers^2
Period-averaged late count variance: 0.64248 layers^2
Simple form 1/beta+1/12: 0.64248 layers^2
Late ripple range: 0.64243 to 0.64250 layers^2
t=0.5 periods: Var N=0.3602, simulated=0.3607, control=0.501 layers^2
t=1.0 periods: Var N=0.5242, simulated=0.5252, control=1.004 layers^2
t=2.0 periods: Var N=0.6224, simulated=0.6221, control=2.003 layers^2
t=5.0 periods: Var N=0.6423, simulated=0.6430, control=5.006 layers^2
t=10.0 periods: Var N=0.6424, simulated=0.6430, control=9.962 layers^2
Ideal length scatter, 100 layers: 0.261 nm
Poisson length scatter, 100 layers: 3.262 nm
Full nucleation law: rate factor for n0 to n0-M: 0.1068
Full nucleation law: g2(0+): 0.3562
Full nucleation law: late count variance: 0.6334 layers^2
Assumed desorbed/incorporated As at n0: 0.30
Long-time Fano factor from desorption: 0.00601
Weak-desorption estimate of that factor: 0.00672
Fano factor from As4 arrival noise: 0.000440
Simple sum of ideal, desorption and arrival variances at 100 layers, ignoring their interplay: 1.287 layers^2
Length scatter from that simple sum: 0.370 nm
Assumed liquid diffusion coefficient: 5.0e+09 nm^2/s
Diffusion time across radius: 8.00e-08 s
Ga used per layer / liquid atoms: 0.00256
Exponential-law overestimate of the chance that a full layer cannot be paid for: 1.83e-07
success
```
